The 2n+1 rule for Douglas–Kroll–Hess Hamiltonians: proof, sharpness and parametrization, part 2

The Douglas–Kroll–Hess (DKH) method decouples the positive- and negative-energy states of the Dirac operator βc² + cα·p + V by successive unitary transformations. The question is which even terms n generators determine. Hartree atomic units are used, c is the speed of light, and energies include the rest energy.

The N orthonormal functions φ_i obey ⟨φ_i|p²|φ_j⟩ = p_i² δ_ij. The small component uses σ·p φ_i / p_i, and V_S has elements ⟨σ·pφ_i|V|σ·pφ_j⟩/(p_i p_j). E is the diagonal matrix of E_i = (c⁴ + c²p_i²)^(1/2), E₀ = diag(E, −E) has entries ε_i, and λ counts orders in the potential.

H⁽ᵏ⁾ = Σ_m λᵐ (E_m⁽ᵏ⁾ + O_m⁽ᵏ⁾) has even parts E_m⁽ᵏ⁾ and odd parts O_m⁽ᵏ⁾. The odd, anti-Hermitian generator W_k of step k satisfies

[W_k, E₀] = −O_k⁽ᵏ⁻¹⁾.   (7)

For one step U = f(λ^q W) with coefficients a_j, acting on H = Σ λᵐH_m,

U H U† − H = Σ_{i+j≥1} Σ_m a_i a_j (−1)ʲ λ^(q(i+j)+m) Wⁱ H_m Wʲ.   (9)

The results are

odd part of H⁽ⁿ⁾ = λ^(n+1) O_{n+1}⁽ⁿ⁾ + higher orders.   (10)

E_k⁽ᵐ⁾ = E_k⁽ⁿ⁾   for all m ≥ n and all k ≤ 2n + 1.   (12)

E_{2n+2}⁽ⁿ⁺¹⁾ − E_{2n+2}⁽ⁿ⁾ = ½ [W_{n+1}, O_{n+1}⁽ⁿ⁾],   (13)

With o and w the upper-right blocks of O_{n+1}⁽ⁿ⁾ and W_{n+1}, the upper diagonal elements of (13) are

½ Σ_j (w_ij o_ij* + o_ij w_ij*) = Σ_j |o_ij|²/(E_i + E_j) ≥ 0.   (14)

The final even terms are written E_k. The DKH Hamiltonian of order K is the upper block of E₀ + λE₁ + … + λᴷE_K.

After n steps, any odd generator R of order n + 1 leaves the even terms through 2n + 1 unchanged; an even one adds λ^(n+1)[R, E₀]. If W_n is replaced by W_n/2, a following odd R of order n + 1 adds the even term

λ^(2n+1) [R, ½O_n],   (15)

with O_n = O_n⁽ⁿ⁻¹⁾.

## Second half: explicit terms, parametrization, eigenvalues and the mercury ion

The symbols and results taken over are these. H⁽⁰⁾ = E₀ + λ(E₁ + O₁) with E₀ = diag(E, −E), V = E₁ + O₁; even means block diagonal and odd off-diagonal. H⁽ᵏ⁾ = U_kH⁽ᵏ⁻¹⁾U_k† with U_k = f_k(λᵏW_k), f_k(x)f_k(−x) = 1, f_k = 1 + x + x²/2 + a_{k,3}x³ + …, and W_k is the odd anti-Hermitian solution of [W_k, E₀] = −O_k⁽ᵏ⁻¹⁾ (7). The odd part of H⁽ⁿ⁾ begins at order n + 1 (10); the even terms E_k with k ≤ 2n + 1 are final after n steps (12); E_{2n+2} gains ½[W_{n+1}, O_{n+1}⁽ⁿ⁾] (13), whose upper diagonal elements are Σ_j|o_ij|²/(E_i + E_j) (14).

The terms through fifth order need two generators. Take f = exp. The function F(s) = exp(sW) M exp(−sW) obeys dF/ds = [W, F], so its Taylor series at s = 1 is Σ_j ad_Wʲ M/j! with ad_W M = [W, M]. Write ad for ad_{W₁}. The term of order k ≥ 1 in H⁽¹⁾ is adᵏE₀/k! + ad^(k−1)(E₁ + O₁)/(k−1)!. With ad E₀ = −O₁ and 1/(k−1)! − 1/k! = (k−1)/k!, it equals

[(k−1)/k!] ad^(k−1)O₁ + [1/(k−1)!] ad^(k−1)E₁.

Each ad flips the parity. For k = 2 the even part is ½ ad O₁ and the odd part O₂ = ad E₁. For k = 3 the even part is ½ ad²E₁ and the odd part O₃⁽¹⁾ = ⅓ ad²O₁. For k = 4 the even part is (3/24) ad³O₁, and for k = 5 it is (1/24) ad⁴E₁. The second step adds even terms from one commutator of W₂ with an odd term, [W₂, O₂] at order 4 and [W₂, O₃⁽¹⁾] at order 5, and from two commutators with an even term, ½[W₂, [W₂, E₀]] = −½[W₂, O₂] at order 4 and ½[W₂, [W₂, E₁]] at order 5. By (12) these sums are final:

E₂ = ½ [W₁, O₁]
E₃ = ½ [W₁, [W₁, E₁]]
E₄ = ⅛ ad³O₁ + ½ [W₂, [W₁, E₁]]
E₅ = (1/24) ad⁴E₁ + ⅓ [W₂, ad²O₁] + ½ [W₂, [W₂, E₁]].   (16)

The rule holds in each parametrization, but it does not say that two parametrizations give the same E_k. Since f(0) = 1, g = ln f is a power series, and f(x)f(−x) = 1 means g(x) + g(−x) = 0, so g is odd: g = x + γx³ + γ₅x⁵ + …. The coefficient of x³ in exp g is 1/6 + γ, so γ = a₃ − 1/6. Four forms that satisfy the condition are exp x with a₃ = 1/6; the Cayley form (1 + x/2)/(1 − x/2), where the product with the geometric series gives a₃ = 1/8 + 1/8 = 1/4 and γ = 1/12; the square-root form x + (1 + x²)^(1/2), with a₃ = 0 and γ = −1/6; and the McWeeny form (1 + x)(1 − x²)^(−1/2) = (1 + x)(1 + x²/2 + …), with a₃ = 1/2 and γ = 1/3. The eigenvalues of an anti-Hermitian W are imaginary, iw, so the square-root form contains (1 − w²)^(1/2) and is unitary in closed form for ‖W‖ ≤ 1.

Let unprimed symbols refer to the exponential form and primed ones to another. W₁ is the same in both, being fixed by O₁. Functions of W₁ commute, so U₁′ = exp(Ω)U₁ with Ω = γλ³W₁³ + γ₅λ⁵W₁⁵ + …, where γ belongs to the first step. This Ω changes H⁽¹⁾ from order 3 on, so O₂ and W₂ are also the same. U₂′ and U₂ share their first three coefficients and differ at order λ⁶. Inserting U₂⁻¹U₂,

U₂′U₁′ = [U₂ exp(Ω) U₂⁻¹] U₂U₁ + O(λ⁶) = exp(G) U₂U₁ + O(λ⁶),

G = U₂ΩU₂⁻¹ = Ω + λ²[W₂, Ω] + … = γλ³W₁³ + γ₅λ⁵W₁⁵ + γλ⁵[W₂, W₁³] + O(λ⁷).

Hence H′⁽²⁾ = H⁽²⁾ + [G, H⁽²⁾] + O(λ⁶), the double commutator being of order 6 at least. The odd parts of G, of order 3 or more, make even terms with the odd part of H⁽²⁾, which starts at order 3, so these are of order 6 or more. The even part of G, γλ⁵[W₂, W₁³], makes an even term with E₀ at order 5. Therefore E₂, E₃ and E₄ are independent of the parametrization, and

E₅′ − E₅ = (a_{1,3} − 1/6) [[W₂, W₁³], E₀].   (17)

This is the mechanism of the even generator met at the end of the first half. The diagonal elements of [Γ, E₀] are Γ_ii(ε_i − ε_i) = 0 for any Γ, so (17) has zero diagonal in the eigenbasis of E₀ and zero trace.

A statement about eigenvalues needs convergence near λ = 0. If the f_k are analytic at the origin, as the four forms are, then H⁽ᵏ⁾(λ) is a finite product of matrix functions analytic near λ = 0, and its series converges for small |λ|. Use 2n + 1 steps as a device of proof. By (10) the odd part of H⁽²ⁿ⁺¹⁾ is O(λ^(2n+2)), and by (12) its even terms through order 2n + 1 are those of H⁽ⁿ⁾. With D = Σ_{k≤2n+1} λᵏE_k, which is block diagonal and built from W₁…W_n,

H⁽²ⁿ⁺¹⁾(λ) = D(λ) + Δ(λ),   ‖Δ‖ ≤ C|λ|^(2n+2)   for small real λ,

with ‖·‖ the largest singular value and C a constant. H⁽²ⁿ⁺¹⁾ is unitarily equivalent to H⁽⁰⁾. The j-th ordered eigenvalue of a Hermitian matrix is the minimum over j-dimensional subspaces of the largest expectation value in the subspace. Adding Δ moves every expectation value by at most ‖Δ‖, so it moves each ordered eigenvalue by at most ‖Δ‖ (Weyl's inequality). For small λ the upper N eigenvalues of D are those of its upper block h, because the blocks are near E and −E. Thus

|η_j(h) − η_{N+j}(H⁽⁰⁾)| ≤ C|λ|^(2n+2),   (18)

where η_j is the j-th eigenvalue in ascending order. This is a bound in a finite basis for small λ; it gives no value for C and says nothing about λ = 1.

A version by orders follows for the power sums S_p(λ), the sums of the p-th powers of the upper-branch eigenvalues of H⁽⁰⁾. For complex λ and z, E₀ + λV − z = (E₀ − z)[1 + λ(E₀ − z)⁻¹V] is invertible by the geometric series when the distance of z from the ε_i exceeds |λ|‖V‖. For |λ|‖V‖ < min E_i the eigenvalues therefore stay off the imaginary axis, a fixed contour encloses the N eigenvalues with positive real part, and S_p = (1/2πi)∮ zᵖ tr (z − H⁽⁰⁾)⁻¹ dz is analytic in λ. By (18), S_p − tr hᵖ is O(λ^(2n+2)) for real λ, and both are analytic, so their Taylor coefficients agree through order 2n + 1. For p = 1, using n + 1 in place of n, the coefficient of order 2n + 2 of S₁ is the upper-block trace of the final E_{2n+2}, which exceeds that of E_{2n+2}⁽ⁿ⁾ by the sum of (14) over i.

These statements were tested on a model with N = 4, E_i = 1, 1.3, 1.7, 2.2 in model energy units and a random complex Hermitian V with ‖V‖ = 1. The generators W₁…W₈ came from the order-by-order algebra (9). The transformed Hamiltonians were formed independently from the closed forms of f at complex λ on a circle, with f(−λᵏW_k) as the inverse, and their Taylor coefficients were taken by Cauchy's formula. For each of the four parametrizations and for a scheme that changes the form from step to step, with n = 1, 2, 3, the tests assert (10), (12), (13), (14), the harmlessness of a random odd generator, the change [R, E₀] caused by an even one, (15), and the power-sum statements for p = 1, 2, 3 against direct diagonalization; (16) and (17) are asserted as well. In the mixed scheme the largest change of an even term through order 2n + 1 caused by all later steps is 1×10⁻¹³ in the Frobenius norm for each n, far below the tolerance set for rounding in the contour sum, while the change at order 2n + 2 is 3.07×10⁻³, 9.79×10⁻⁵ and 5.88×10⁻⁶ for n = 1, 2, 3. The matrix [[W₂, W₁³], E₀] has Frobenius norm 6.25×10⁻⁵, so (17) is not empty. For (18), the largest eigenvalue error relative to the diagonalized H⁽⁰⁾ falls from 3.080×10⁻⁹ at λ = 0.05 to 1.926×10⁻¹⁰ at λ = 0.025 for n = 1, a ratio of 16.0 and an exponent of 4.000. For n = 2 it falls from 6.107×10⁻¹³ to 9.437×10⁻¹⁵, a ratio of 64.7 and an exponent of 6.016; the smaller number is within about two decades of double-precision rounding, so this exponent should be read as 6.0.

The worked example is the 1s₁/₂ level of Hg⁷⁹⁺ with the one-electron Dirac Hamiltonian, V = −Z/r, Z = 80, and c = 137.035999. The model has a point nucleus of infinite mass and leaves out nuclear size, recoil and quantum-electrodynamic corrections, so its level is a reference for the DKH series and not a prediction of the measured binding energy; the decimals serve to compare orders within the model and within one basis. The complete-basis level follows from the radial Dirac equations for κ = −1 and total energy 𝓔,

(V + c² − 𝓔)P − c(d/dr + 1/r)Q = 0,   c(d/dr − 1/r)P + (V − c² − 𝓔)Q = 0.

Insert P = r^s exp(−Zr) and Q = qP, so that P′ = (s/r − Z)P. The 1/r terms give −Z = cq(s + 1) and c(s − 1) = qZ; eliminating q, s² = 1 − (Z/c)². The constant terms of the first equation give 𝓔 = c² + cqZ = c²s, and those of the second require −cZ = q(c² + 𝓔) = qc²(1 + s), which is the first relation again. The solution has no node, and its energy less the rest energy is c²(s − 1). With Z/c = 0.583788, (Z/c)² = 0.340808, s = 0.811906, and with c² = 37557.730/2 = 18778.865 Eh this is −0.188094 × 18778.865 = −3532.19 Eh; at full precision −3532.19209 Eh = −96115.8 eV.

The basis has 30 normalized s Gaussians ∝ exp(−ar²), with exponents from 10.0 to 5.3687×10⁹ bohr⁻² in ratio 2. In V_S, the identity (σ·a)(σ·b) = a·b + iσ·(a×b) gives the integrand V[∇φ_i·∇φ_j + iσ·(∇φ_i×∇φ_j)]. Gradients of spherical functions are radial, the cross product vanishes, and the matrix problem is real and spin-free. For exponents a, b and t = a + b, the radial integrals of rᵐ exp(−tr²) are 1/(2t), π^(1/2)/(4t^(3/2)), 1/(2t²) and 3π^(1/2)/(8t^(5/2)) for m = 1, 2, 3, 4. With the normalization (2a/π)^(3/4) the overlap is S = (2(ab)^(1/2)/t)^(3/2). Dividing the other integrals by the one with m = 2 gives the averages ⟨1/r⟩ = 2(t/π)^(1/2), ⟨r⟩ = 2/(πt)^(1/2) and ⟨r²⟩ = 3/(2t), and the product of the gradients is 4abr² times the product of the functions. Thus the elements of p²/2, V and p·Vp are (3ab/t)S, −2Z(t/π)^(1/2)S and −8Zab(πt)^(−1/2)S; these were tested against quadrature for one pair of exponents. Diagonalizing p²/2 in the metric S gives the φ_i and p_i. The lowest upper-branch eigenvalue of the 60×60 Dirac matrix, less c², is −3532.18801 Eh = −96115.7 eV, which lies 0.00408 Eh above the analytic level. All DKH errors below are relative to this matrix level, which is the value a complete decoupling in this basis would give. These errors are not converged with the basis to the digits shown. Continuing the same sequence to 36 functions (tightest exponent 3.4×10¹¹ bohr⁻²) lowers the basis error to 0.00015 Eh and moves the DKH errors by 0.028 Eh at first order, 0.003 Eh at second, 0.0005 to 0.002 Eh at orders 3 to 6 and 0.0003 to 0.0004 Eh at orders 7 to 9 (the fifth-order error becomes −0.2704 Eh, the ninth-order one −0.0081 Eh); the parametrization shift divided by γ becomes −0.0561 Eh. The signs, the ordering of sizes and the comparisons drawn below stay the same.

The sufficient condition |λ|‖V‖ < min E_i is far from met at λ = 1. The expectation value of the potential in the tightest function is −2Z(2a/π)^(1/2) = −160 × 5.8×10⁴, about −9×10⁶ Eh, which bounds ‖V‖ from below, against a smallest E_i close to c² ≈ 1.9×10⁴ Eh. The identities (12), (13), (16) and (17) hold regardless, being statements about coefficients. Whether the series converges at λ = 1 is not decided by anything shown here. The generators are small, with ‖W_k‖ = 0.10312, 0.01159, 0.00386, 0.00098, 0.00046 for k = 1…5 in the exponential form; successive ratios are 0.11, 0.33, 0.25 and 0.47, a decrease without a constant rate. These norms depend on the tight end of the basis: with 36 functions in the same sequence they are 0.1063, 0.0124, 0.0043, 0.0011 and 0.00055.

The lowest eigenvalue of the DKH Hamiltonian of order K, less c², exponential form, built with ⌊K/2⌋ generators, and its error, both in Eh, are:

K = 1, no generator: −3686.41472, −154.22671
K = 2, one: −3523.32391, +8.86410
K = 3, one: −3533.11604, −0.92803
K = 4, two: −3531.70559, +0.48242
K = 5, two: −3532.45651, −0.26850
K = 6, three: −3532.09827, +0.08974
K = 7, three: −3532.22083, −0.03282
K = 8, four: −3532.17331, +0.01470
K = 9, four: −3532.19577, −0.00776

For K = 3, for example, −3533.11604 − (−3532.18801) = −0.92803 Eh. The same levels built after ten transformations agree in all printed digits, and tests assert this agreement for the levels and for the matrices E_K. Four generators give the ninth-order level, −96115.9 eV, whose error of −0.00776 Eh is about twice the basis error in size. The errors shrink at every step through K = 9 and alternate in sign. The alternation is an observation for this ion and basis and has not been derived. It does show that the truncated Hamiltonian gives no upper bound: the odd orders lie below the matrix Dirac level.

Sharpness appears when the term of order 2n + 2 is taken from H⁽ⁿ⁾, without W_{n+1}. At order 4 the level is −3534.66302 Eh without W₂ and −3531.70559 Eh with it, a shift of +2.95743 Eh. The incomplete fourth order has the error −3534.66302 + 3532.18801 = −2.47501 Eh, larger in size than the third-order error −0.92803 Eh, while the complete one has +0.48242 Eh. At order 6 the shift is −3532.09827 + 3532.50066 = +0.40239 Eh, and the incomplete error −0.31265 Eh compares with −0.26850 Eh at fifth order. At order 8 the shift is +0.05755 Eh, with incomplete error −0.04286 Eh against −0.03282 Eh at seventh order. At order 10 the shift is +0.01222 Eh, with incomplete error −3532.19683 + 3532.18801 = −0.00882 Eh against −0.00776 Eh at ninth order, while the complete tenth order, −3532.18460 Eh, has the error +0.00341 Eh. In all four cases, carrying n generators to order 2n + 2 is worse here than stopping at 2n + 1. The four shifts are positive, the sign that (14) gives for the diagonal elements and the trace; for the 1s level this sign is found numerically and is not a consequence of (14).

The fourth-order level is −3531.705589 Eh in all four parametrizations, as the argument leading to (17) requires. The fifth-order levels are −3532.456509 (exponential), −3532.461135 (Cayley), −3532.447257 (square root) and −3532.475020 Eh (McWeeny). By (17) the fifth-order Hamiltonians differ by γ times one fixed matrix, so to first order in this difference the level moves in proportion to γ. The differences from the exponential value, divided by γ, are

−0.004626/0.083333 = −0.0555,   +0.009252/(−0.166667) = −0.0555,   −0.018511/0.333333 = −0.0555 Eh,

in agreement with this. The shift is nonzero although (17) has no diagonal elements, because the bound state ψ is an eigenvector of h and not of E. Let Γ be the upper block of [W₂, W₁³]. From hψ = ηψ and Hermiticity, ⟨ψ|[Γ, h]|ψ⟩ = η⟨ψ|Γ|ψ⟩ − η⟨ψ|Γ|ψ⟩ = 0, and writing E = h − (h − E),

γλ⁵⟨ψ|[Γ, E]|ψ⟩ = −γλ⁵⟨ψ|[Γ, h − E]|ψ⟩.

Since h − E starts at order λ, the shift is of sixth order or higher, consistent with (18), which bounds the eigenvalue error of every parametrization by C|λ|⁶ for n = 2 and small λ. The full spread among the four forms, 3532.475020 − 3532.447257 = 0.027763 Eh, is about a tenth of the fifth-order error of −0.26850 Eh for this level. The numerical output follows.

Values computed for the example and the checks

```
exp: a_3 = 0.166667, a_3 - 1/6 = 0.000000
Cayley: a_3 = 0.250000, a_3 - 1/6 = 0.083333
sqrt: a_3 = 0.000000, a_3 - 1/6 = -0.166667
McWeeny: a_3 = 0.500000, a_3 - 1/6 = 0.333333
model: E_i = [1.  1.3 1.7 2.2] , |V|_2 = 1.0 (model energy units)
model mixed n=1: max change to order 3 = 9.8e-14, change at order 4 = 3.0746e-03
model mixed n=2: max change to order 5 = 9.7e-14, change at order 6 = 9.7879e-05
model mixed n=3: max change to order 7 = 9.5e-14, change at order 8 = 5.8770e-06
model: |[[W2,W1^3],E0]|_F = 6.2541e-05
model n=1: eigenvalue error 3.080e-09 (lam .05), 1.926e-10 (lam .025), exponent 4.000
model n=2: eigenvalue error 6.107e-13 (lam .05), 9.437e-15 (lam .025), exponent 6.016
c = 137.035999 a.u., 2c^2 = 37557.730 Eh, Z = 80, Z/c = 0.583788
basis: 30 s Gaussians, exponents 10.0 to 5.3687e+09 bohr^-2, ratio 2.0
Dirac 1s analytic = -3532.19209 Eh = -96115.8 eV
Dirac 1s matrix   = -3532.18801 Eh = -96115.7 eV
basis error = 0.00408 Eh
|W_1|_2 = 0.10312 (dimensionless)
|W_2|_2 = 0.01159 (dimensionless)
|W_3|_2 = 0.00386 (dimensionless)
|W_4|_2 = 0.00098 (dimensionless)
|W_5|_2 = 0.00046 (dimensionless)
DKH1 exp: 0 gen -3686.41472 Eh, 10 gen -3686.41472 Eh, minus matrix Dirac -154.22671 Eh
DKH2 exp: 1 gen -3523.32391 Eh, 10 gen -3523.32391 Eh, minus matrix Dirac +8.86410 Eh
DKH3 exp: 1 gen -3533.11604 Eh, 10 gen -3533.11604 Eh, minus matrix Dirac -0.92803 Eh
DKH4 exp: 2 gen -3531.70559 Eh, 10 gen -3531.70559 Eh, minus matrix Dirac +0.48242 Eh
DKH5 exp: 2 gen -3532.45651 Eh, 10 gen -3532.45651 Eh, minus matrix Dirac -0.26850 Eh
DKH6 exp: 3 gen -3532.09827 Eh, 10 gen -3532.09827 Eh, minus matrix Dirac +0.08974 Eh
DKH7 exp: 3 gen -3532.22083 Eh, 10 gen -3532.22083 Eh, minus matrix Dirac -0.03282 Eh
DKH8 exp: 4 gen -3532.17331 Eh, 10 gen -3532.17331 Eh, minus matrix Dirac +0.01470 Eh
DKH9 exp: 4 gen -3532.19577 Eh, 10 gen -3532.19577 Eh, minus matrix Dirac -0.00776 Eh
DKH9 1s = -96115.9 eV
order 4: without W_2 -3534.66302 Eh, with -3531.70559 Eh, shift +2.95743 Eh
order 6: without W_3 -3532.50066 Eh, with -3532.09827 Eh, shift +0.40239 Eh
order 8: without W_4 -3532.23087 Eh, with -3532.17331 Eh, shift +0.05755 Eh
order 10: without W_5 -3532.19683 Eh, with -3532.18460 Eh, shift +0.01222 Eh
exp: DKH4 -3531.705589 Eh, DKH5 -3532.456509 Eh
Cayley: DKH4 -3531.705589 Eh, DKH5 -3532.461135 Eh
sqrt: DKH4 -3531.705589 Eh, DKH5 -3532.447257 Eh
McWeeny: DKH4 -3531.705589 Eh, DKH5 -3532.475020 Eh
```
